# Entropy cap from raising soft vibrational modes to 100 per cm: a program that tests the result

```python
# Result under test: a harmonic mode of wavenumber w (cm^-1) has the entropy
#   S = R [ x/(e^x - 1) - ln(1 - e^-x) ],   x = h c w / (k_B T),
# which falls as w rises. Resetting all w < 100 cm^-1 to 100 cm^-1 therefore
# caps the entropy of each mode at S(100 cm^-1), about 14.5 J/mol/K at 298.15 K.
# R: gas constant, T: temperature (K). Entropies in J/mol/K, energies in kJ/mol.
import numpy as np
from scipy import constants as const
from scipy.special import ive

R = const.R
T_ROOM, T_USE = 298.15, 400.0
CUTOFF = 100.0
HC = const.h * const.c * 100.0               # joule per cm^-1
KJ_PER_CM = HC * const.N_A / 1000.0          # kJ/mol per cm^-1


def reduced(w, T):
    return HC * w / (const.k * T)


def entropy(w, T):
    x = reduced(w, T)
    return R * (x / np.expm1(x) - np.log(-np.expm1(-x)))


def energy(w, T):
    """Zero-point plus thermal energy of a mode, kJ/mol."""
    return KJ_PER_CM * w * (0.5 + 1.0 / np.expm1(reduced(w, T)))


def level_sums(w, T):
    """Entropy and energy from explicit populations of the levels."""
    x = reduced(w, T)
    n = np.arange(int(60.0 / x) + 10)
    log_p = -n * x - np.log(np.sum(np.exp(-n * x)))
    p = np.exp(log_p)
    return -R * np.sum(p * log_p), KJ_PER_CM * w * np.sum(p * (n + 0.5))


# Entropy and energy formulas against level sums
for T in (T_ROOM, T_USE):
    for w in (5.0, 20.0, 100.0, 700.0, 3000.0):
        s_sum, e_sum = level_sums(w, T)
        assert abs(entropy(w, T) - s_sum) < 1e-7
        assert abs(energy(w, T) - e_sum) < 1e-7

# Slope formula against finite differences of level sums
for w in (20.0, 100.0, 500.0):
    step = 1e-3 * w
    slope = (level_sums(w + step, T_ROOM)[0]
             - level_sums(w - step, T_ROOM)[0]) / (2 * step)
    x = reduced(w, T_ROOM)
    formula = -R * x * np.exp(x) / np.expm1(x)**2 * x / w
    assert abs(slope / formula - 1) < 1e-4   # finite-step error

# The cap: level-sum entropy falls along a scan and crosses the cap at 100
cap = entropy(CUTOFF, T_ROOM)
scan = np.geomspace(1.0, 3500.0, 120)
s_scan = np.array([level_sums(w, T_ROOM)[0] for w in scan])
assert np.all(np.diff(s_scan) < 0)
assert np.all(s_scan[scan > CUTOFF] < cap)
assert np.all(s_scan[scan < CUTOFF] > cap)
assert abs(cap - 14.5) < 0.05                # the stated rounding

# Small-x series; the first omitted term is -x^4/960
for w in (20.0, 50.0, 100.0):
    x = reduced(w, T_ROOM)
    series = 1 - np.log(x) + x**2 / 24
    assert abs(level_sums(w, T_ROOM)[0] / R - series) < x**4 / 960 + 1e-9

# Loss of a ligand: soft modes of the complex and of both fragments
complex_modes = np.array([20.0, 35.0, 50.0, 70.0, 90.0])
fragment_modes = np.array([45.0, 80.0])


def reaction_change(function, T):
    """Change of a reaction quantity when the soft modes are reset."""
    top = function(CUTOFF, T)
    return (np.sum(function(complex_modes, T) - top)
            - np.sum(function(fragment_modes, T) - top))


simple_factor = np.prod(CUTOFF / complex_modes) / np.prod(CUTOFF / fragment_modes)
results = {}
for T in (T_ROOM, T_USE):
    d_entropy = reaction_change(entropy, T)
    d_energy = reaction_change(energy, T)
    results[T] = (d_entropy, -T * d_entropy / 1000, np.exp(d_entropy / R), d_energy)
    summed = (sum(level_sums(w, T)[0] - level_sums(CUTOFF, T)[0] for w in complex_modes)
              - sum(level_sums(w, T)[0] - level_sums(CUTOFF, T)[0] for w in fragment_modes))
    xc, xf, x0 = (reduced(v, T) for v in (complex_modes, fragment_modes, CUTOFF))
    second_order = (np.sum(xc**2 - x0**2) - np.sum(xf**2 - x0**2)) / 24
    # omitted terms: at most x0^4/960 for each of seven modes
    assert abs(summed / R - np.log(simple_factor) - second_order) < 7 * x0**4 / 960
    # resetting entropy and energy together must give the partition-function ratio
    q_ratio = (np.prod(np.sinh(x0 / 2) / np.sinh(xc / 2))
               / np.prod(np.sinh(x0 / 2) / np.sinh(xf / 2)))
    both = np.exp(d_entropy / R - 1000 * d_energy / (R * T))
    assert abs(both / q_ratio - 1) < 1e-9

# Softest mode as a threefold hindered rotation: V = (barrier/2)(1 - cos 3 phi)
WELLS = 3
inertia = 200.0                              # amu angstrom^2
inertia_si = inertia * const.atomic_mass * 1e-20
rot_const = const.hbar**2 / (2 * inertia_si) / HC
torsion = complex_modes[0]
barrier = (torsion / WELLS)**2 / rot_const


def rotor_entropy(height, T):
    m = np.arange(-300, 301)
    coupling = np.full(m.size - WELLS, -height / 4)
    H = (np.diag(rot_const * m**2 + height / 2)
         + np.diag(coupling, WELLS) + np.diag(coupling, -WELLS))
    levels = reduced(np.linalg.eigvalsh(H), T)
    weights = np.exp(-(levels - levels[0]))
    total = weights.sum()
    mean = np.sum(weights * (levels - levels[0])) / total
    return R * (np.log(total / WELLS) + mean)


def classical_rotor_entropy(height, T):
    u = reduced(height, T) / 2
    q = np.sqrt(np.pi / reduced(rot_const, T)) * ive(0, u) / WELLS
    return R * (np.log(q) + 0.5 + u * (1 - ive(1, u) / ive(0, u)))


s_rotor = rotor_entropy(barrier, T_ROOM)
assert abs(s_rotor - classical_rotor_entropy(barrier, T_ROOM)) < 0.02
# A barrier 100 times higher has a tenfold wavenumber and is nearly harmonic
assert abs(rotor_entropy(100 * barrier, T_ROOM) - entropy(10 * torsion, T_ROOM)) < 0.05
assert s_rotor > cap
rotor_shift = T_ROOM * (s_rotor - cap) / 1000

x = reduced(CUTOFF, T_ROOM)
print(f"gas constant R: {R:.4f} J/mol/K")
print(f"k_B T/(hc) at 298.15 K: {CUTOFF / x:.2f} cm^-1")
print(f"x at 100 cm^-1, 298.15 K: {x:.5f}")
print(f"e^x: {np.exp(x):.5f}")
print(f"first term x/(e^x-1): {x / np.expm1(x):.5f}")
print(f"second term -ln(1-e^-x): {-np.log(-np.expm1(-x)):.5f}")
print(f"sum of terms S/R: {cap / R:.5f}")
print(f"series 1-ln x+x^2/24: {1 - np.log(x) + x**2 / 24:.5f}")
print(f"cap S(100 cm^-1), 298.15 K: {cap:.3f} J/mol/K")
print(f"R ln 2: {R * np.log(2):.3f} J/mol/K")
for w in (1.0, 10.0):
    print(f"S at {w:.0f} cm^-1, no reset: {entropy(w, T_ROOM):.2f} J/mol/K")
for w in complex_modes:
    print(f"complex, S at {w:.0f} cm^-1: {entropy(w, T_ROOM):.2f} J/mol/K")
for w in fragment_modes:
    print(f"fragments, S at {w:.0f} cm^-1: {entropy(w, T_ROOM):.2f} J/mol/K")
excess_c = np.sum(entropy(complex_modes, T_ROOM) - cap)
excess_f = np.sum(entropy(fragment_modes, T_ROOM) - cap)
print(f"entropy removed from complex: {excess_c:.2f} J/mol/K")
print(f"entropy removed from fragments: {excess_f:.2f} J/mol/K")
print(f"simple factor from ratios 100/w: {simple_factor:.2f}")
for T, (ds, dg, factor, du) in results.items():
    print(f"{T:.2f} K, reaction entropy change: {ds:+.2f} J/mol/K")
    print(f"{T:.2f} K, reaction free energy change: {dg:+.2f} kJ/mol")
    print(f"{T:.2f} K, factor on equilibrium constant: {factor:.2f}")
    print(f"{T:.2f} K, energy change if reset too: {du:+.3f} kJ/mol")
print(f"cap for 100 cm^-1 at 400 K: {entropy(CUTOFF, T_USE):.2f} J/mol/K")
for w in (50.0, 150.0):
    print(f"cap for cutoff {w:.0f} cm^-1, 298.15 K: {entropy(w, T_ROOM):.2f} J/mol/K")
print(f"rotor moment of inertia: {inertia:.0f} amu angstrom^2")
print(f"rotor constant: {rot_const:.4f} cm^-1")
print(f"rotor barrier: {barrier:.0f} cm^-1")
print(f"rotor barrier: {barrier * KJ_PER_CM:.2f} kJ/mol")
print(f"hindered-rotor entropy, 298.15 K: {s_rotor:.2f} J/mol/K")
print(f"rotor minus harmonic entropy: {s_rotor - entropy(torsion, T_ROOM):+.2f} J/mol/K")
print(f"rotor minus cap: {s_rotor - cap:+.2f} J/mol/K")
print(f"free energy change, rotor entropy for cap, energy held fixed: {rotor_shift:+.2f} kJ/mol")
print(f"net change with rotor entropy, energy held fixed, 298.15 K: {results[T_ROOM][1] + rotor_shift:+.2f} kJ/mol")
print("no test failed")
```

Output:

```
gas constant R: 8.3145 J/mol/K
k_B T/(hc) at 298.15 K: 207.22 cm^-1
x at 100 cm^-1, 298.15 K: 0.48257
e^x: 1.62023
first term x/(e^x-1): 0.77805
second term -ln(1-e^-x): 0.96023
sum of terms S/R: 1.73828
series 1-ln x+x^2/24: 1.73834
cap S(100 cm^-1), 298.15 K: 14.453 J/mol/K
R ln 2: 5.763 J/mol/K
S at 1 cm^-1, no reset: 52.66 J/mol/K
S at 10 cm^-1, no reset: 33.52 J/mol/K
complex, S at 20 cm^-1: 27.76 J/mol/K
complex, S at 35 cm^-1: 23.11 J/mol/K
complex, S at 50 cm^-1: 20.16 J/mol/K
complex, S at 70 cm^-1: 17.38 J/mol/K
complex, S at 90 cm^-1: 15.31 J/mol/K
fragments, S at 45 cm^-1: 21.03 J/mol/K
fragments, S at 80 cm^-1: 16.28 J/mol/K
entropy removed from complex: 31.45 J/mol/K
entropy removed from fragments: 8.40 J/mol/K
simple factor from ratios 100/w: 16.33
298.15 K, reaction entropy change: +23.05 J/mol/K
298.15 K, reaction free energy change: -6.87 kJ/mol
298.15 K, factor on equilibrium constant: 15.99
298.15 K, energy change if reset too: -0.102 kJ/mol
400.00 K, reaction entropy change: +23.13 J/mol/K
400.00 K, reaction free energy change: -9.25 kJ/mol
400.00 K, factor on equilibrium constant: 16.14
400.00 K, energy change if reset too: -0.076 kJ/mol
cap for 100 cm^-1 at 400 K: 16.86 J/mol/K
cap for cutoff 50 cm^-1, 298.15 K: 20.16 J/mol/K
cap for cutoff 150 cm^-1, 298.15 K: 11.18 J/mol/K
rotor moment of inertia: 200 amu angstrom^2
rotor constant: 0.0843 cm^-1
rotor barrier: 527 cm^-1
rotor barrier: 6.31 kJ/mol
hindered-rotor entropy, 298.15 K: 29.66 J/mol/K
rotor minus harmonic entropy: +1.90 J/mol/K
rotor minus cap: +15.21 J/mol/K
free energy change, rotor entropy for cap, energy held fixed: +4.53 kJ/mol
net change with rotor entropy, energy held fixed, 298.15 K: -2.34 kJ/mol
no test failed
```
